# Heat flow from a MoS₂ layer into its oxide through flexural modes

A two-dimensional layer at temperature $T_m$ lies on a substrate at $T_s$. The layer's out-of-plane (flexural) motion pushes on the substrate and carries heat across the contact. The conductance per area is

$$G=\frac{1}{(2\pi)^3}\int_0^\infty d\omega\,\hbar\omega\,\frac{\partial n}{\partial T}\int d^2q\;\Xi(\mathbf q,\omega),\qquad \Xi=\frac{4K^2\,\mathrm{Im}D_s\,\mathrm{Im}D_m}{|1-K(D_s+D_m)|^2},$$

with $n=1/(e^{\hbar\omega/k_BT}-1)$. Two derivations follow, then a worked model of MoS₂ on an oxide.

## Common setup and signs

Fields vary as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$. The normal displacements are $u_m$ (layer) and $u_s$ (substrate surface). A layer of mass per area $\rho$, bending stiffness $\kappa$ and damping rate $\gamma$ obeys

$$\rho\ddot u_m+\rho\gamma\dot u_m+\kappa\nabla^4u_m=F .$$

Here $F$ is the force per area on the layer. In Fourier form, $u_m=-D_mF$ with

$$D_m=\frac{1}{\rho\omega^2+i\rho\gamma\omega-\kappa q^4}.$$

The function $D$ is therefore minus the usual displacement response. The substrate function $D_s$ has the same sign convention. For a passive body, $\mathrm{Im}D\le0$ at $\omega>0$.

The contact is a uniform spring of stiffness per area $K$, so $F=K(u_s-u_m)$. The substrate feels $-F$ and responds with $+D_sF$.

## Derivation 1: thermal fluctuations

**Step 1: find the contact force.** Let $u_m^0$ and $u_s^0$ be the thermal motions of the two bodies without the spring. With the spring,

$$u_m=u_m^0-D_mF,\qquad u_s=u_s^0+D_sF .$$

Inserting these into $F=K(u_s-u_m)$ gives

$$F=\frac{K(u_s^0-u_m^0)}{1-K(D_s+D_m)} .$$

**Step 2: find the power.** Consider the part of $F$ driven by $u_m^0$. The substrate then moves with velocity $-i\omega D_sF$, and the spectral power delivered to it is

$$\mathrm{Re}\left[(-F)^*(-i\omega D_sF)\right]=-\omega\,\mathrm{Im}D_s\,|F|^2\ge0 .$$

**Step 3: insert the noise.** Define the symmetrised spectrum $S_m$ by $\langle (u_m^0)^2\rangle=\int\frac{d^2q}{(2\pi)^2}\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}S_m$. The fluctuation–dissipation theorem for a body in equilibrium at $T_m$ gives

$$S_m=-\hbar\coth\!\left(\frac{\hbar\omega}{2k_BT_m}\right)\mathrm{Im}D_m=-2\hbar\left[n(T_m)+\tfrac12\right]\mathrm{Im}D_m .$$

The power integrand is even in $\omega$, so the negative frequencies double the positive half. The power from layer to substrate becomes

$$J_{m\to s}=\int_0^\infty\frac{d\omega}{2\pi}\int\frac{d^2q}{(2\pi)^2}\,\hbar\omega\left[n(T_m)+\tfrac12\right]\Xi .$$

**Step 4: subtract the return flow.** The part of $F$ driven by $u_s^0$ delivers $-\omega\,\mathrm{Im}D_m|F|^2$ to the layer. This is the same expression with the labels exchanged, and $\Xi$ is symmetric under that exchange. The two noise sources are independent, so their cross terms average to zero. The spring stores no net energy in steady state. The terms $\tfrac12$ cancel in the difference:

$$J=\int_0^\infty\frac{d\omega}{2\pi}\int\frac{d^2q}{(2\pi)^2}\,\hbar\omega\,[n(T_m)-n(T_s)]\,\Xi .$$

For a small difference $\Delta T=T_m-T_s$ the bracket is $(\partial n/\partial T)\Delta T$. Any change of $\Xi$ with temperature then enters at second order, and $G=J/\Delta T$ is the stated result.

## Derivation 2: reflection of a wave

**Step 1: replace the damper by a line.** A lossless, semi-infinite line of characteristic impedance per area $Z=\rho\gamma$ exerts the drag $-Z\dot u_m$ on the layer when no wave arrives. Attach one such line for each $\mathbf q$. An arriving wave of amplitude $a$ and a reflected wave of amplitude $b$ meet at the layer, where $a+b=u_m$. The line's force is

$$-i\omega Z(a-b)=-2i\omega Za+i\omega Zu_m .$$

The second term is the drag, and the first is the drive.

**Step 2: load the layer with the substrate.** With no wave arriving from the substrate, $u_s=D_sF$, and the spring law gives $F=-Ku_m/(1-KD_s)$. Define

$$X=\rho\omega^2-\kappa q^4-\frac{K}{1-KD_s}.$$

The equation of motion then reads $(X+i\omega Z)u_m=2i\omega Za$, so the reflection amplitude is

$$r=\frac{b}{a}=\frac{i\omega Z-X}{i\omega Z+X} .$$

**Step 3: find the transmitted fraction.** Taking squared moduli,

$$1-|r|^2=\frac{4\omega Z\,\mathrm{Im}X}{|i\omega Z+X|^2}.$$

Three identities convert this to the required form:

- $\mathrm{Im}X=-K^2\,\mathrm{Im}D_s/|1-KD_s|^2$
- $i\omega Z+X=\dfrac{1-K(D_s+D_m)}{D_m(1-KD_s)}$
- $\mathrm{Im}D_m=-\omega Z|D_m|^2$

Substitution gives $1-|r|^2=\Xi$. Since $|r|^2\ge0$, it also follows that $\Xi\le1$.

**Step 4: count quanta.** In a one-dimensional line, group velocity times density of states is $1/2\pi$ per unit frequency. Each line therefore brings in the power $\hbar\omega\,n(T_m)\,d\omega/2\pi$, of which the fraction $\Xi$ enters the substrate. There are $d^2q/(2\pi)^2$ lines per area.

For the return flow, use flux-normalised amplitudes. Energy conservation makes the scattering matrix unitary, so the row and the column belonging to the line both have unit norm. Both contain $|r|^2$, hence the total transmission from all substrate channels into the line is also $1-|r|^2$. The net flow is the same $J$ as before, and differentiation gives $G$.

## What each route assumes

Both routes assume linear equations, a laterally uniform contact, coupling of normal displacements alone, and a small temperature difference.

| | Fluctuations | Reflection |
|---|---|---|
| Source of heat | noise of each body, fixed by the fluctuation–dissipation theorem | Bose-occupied waves arriving at the contact |
| Layer | any passive $D_m$ in equilibrium at $T_m$ | damping represented by one lossless line per $\mathbf q$ |
| Substrate | any passive $D_s$ in equilibrium at $T_s$ | lossless, with outgoing waves that carry the power away |
| Return flow | exchange symmetry of $\Xi$ | unitarity of the scattering matrix |

## A model of MoS₂ on an oxide

**Substrate function.** Take the oxide as a scalar elastic half-space of density $\rho_s$ and wave speed $c$. A wave $e^{ipz}$ runs into the depth, with $p=\sqrt{\omega^2/c^2-q^2}$. A surface force per area $f$ satisfies $f=-i\rho_sc^2p\,u_s$, so

$$D_s=-\frac{i}{s},\qquad s=\rho_sc^2p .$$

For $q>\omega/c$, $p$ is imaginary, $D_s$ is real and $\Xi=0$. Heat flows inside the cone $q<\omega/c$. There, define

$$A=\frac{K^2s}{s^2+K^2},\qquad B=\rho\gamma\omega,\qquad Y=\rho\omega^2-\kappa q^4-\frac{Ks^2}{s^2+K^2}.$$

Since $X=Y+iA$, the transmission is

$$\Xi=\frac{4AB}{Y^2+(A+B)^2}.$$

**Reduced integral.** Set $x=\hbar\omega/k_BT$ and $p=(\omega/c)t$. Then $s=\rho_sc\,\omega t$, $q^2=(\omega/c)^2(1-t^2)$ and

$$G=\frac{k_B}{4\pi^2c^2}\left(\frac{k_BT}{\hbar}\right)^3\int_0^{x_m}dx\,\frac{x^4e^x}{(e^x-1)^2}\int_0^1 t\,\Xi\,dt .$$

The model ends the substrate's phonon band at an energy $E_m$, so $x_m=E_m/k_BT$.

**Inputs.** The temperature is 300 K. The layer is given the in-plane lattice constant of bulk 2H-MoS₂, 3.16 Å at 300 K (compiled value, arXiv:1605.07067). With atomic masses of 95.95 amu for Mo and 32.06 amu for S, and a cell area $\sqrt3a^2/2$, this gives $\rho=$ 3.07 × 10⁻⁶ kg/m². The other parameters are assumed:

| Assumed parameter | Value |
|---|---|
| bending stiffness $\kappa$ | 10 eV |
| damping rate $\gamma$ | 10¹² s⁻¹ |
| contact stiffness $K$ | 5 × 10¹⁹ N/m³ |
| oxide density $\rho_s$ | 2200 kg/m³ |
| oxide wave speed $c$ | 4000 m/s |
| band limit $E_m$ | 30 meV |

The largest wavevector in the integral is $E_m/\hbar c=$ 11.4 nm⁻¹. It lies below 12.1 nm⁻¹, the radius of a disc with the area of the layer's Brillouin zone.

**Result.** The model gives $G=$ 5.30 MW m⁻² K⁻¹. A heat flux of 10⁷ W/m² through this contact produces a temperature step of 1.89 K.

## Three design consequences

**Weak contact: $G\propto K^2$.** Hold $\gamma>0$ fixed and let $K\to0$. Inside the cone, $D_s$ adds to the imaginary part of $1-KD_m$ with the same sign, so

$$|1-K(D_s+D_m)|^2\ge|1-KD_m|^2\ge\frac{\gamma^2}{\omega^2+\gamma^2}.$$

The integrand divided by $K^2$ thus has an integrable bound, and the limit may be taken under the integral:

$$\frac{G}{K^2}\to\frac{1}{(2\pi)^3}\int d\omega\,\hbar\omega\frac{\partial n}{\partial T}\int d^2q\;4\,\mathrm{Im}D_s\,\mathrm{Im}D_m .$$

Extending this law to the assumed $K$ would give 21.3 MW m⁻² K⁻¹, which is above the full result. At this stiffness the denominator of $\Xi$ has to be kept.

**No damping: $G\to0$.** Hold $K$ fixed and let $\gamma\to0$. The denominator of $\Xi$ is at least $A^2$, so $\Xi\le4B/A$ and

$$\int_0^1t\,\Xi\,dt\le4\rho\gamma\omega\left[\frac{\rho_sc\,\omega}{3K^2}+\frac{1}{\rho_sc\,\omega}\right].$$

The right side is proportional to $\gamma$, and its integral over the band is finite. Hence $G$ vanishes: without damping, the flexural modes have no path to the layer's heat bath.

**Encasing top layer.** Let a top layer, held at $T_m$, touch the MoS₂ through a spring $K_t$ and have the response $D_t$. It loads the layer just as the substrate does:

$$\frac{1}{D_m}\;\to\;\frac{1}{D_m}-\frac{K_t}{1-K_tD_t}.$$

Derivation 1 still applies, because the MoS₂ and its cover form one body in equilibrium at $T_m$. The load adds a positive amount to $B$ wherever the cover can radiate. Its effect follows from

$$\frac{\partial\Xi}{\partial B}=\frac{4A\,(Y^2+A^2-B^2)}{[Y^2+(A+B)^2]^2}.$$

Extra damping raises the transmission while $B^2<Y^2+A^2$ and lowers it beyond that point. The load also shifts $Y$, so the sign of the total change has to come from the integral.

For a cover made of the same model oxide with $K_t=K$, $B$ becomes $B+A$ and $Y$ decreases by $Ks^2/(s^2+K^2)$. The integral then gives 6.26 MW m⁻² K⁻¹, so encasing raises $G$ in this model. At $\gamma=0$ the cover still supplies $B=A>0$ inside the cone, and $G$ rises from zero to a positive value.